\section{Limiting flux for an arbitrary wall shear, and the rotating ring}

An electrode on a body of revolution consumes a dissolved reactant as fast as flow and diffusion deliver it. This page derives the local flux from the wall shear rate, integrates it to a total current, and applies the result to a rotating ring.

\subsection{Premises and conventions}

The coordinate $x$ runs along the surface in the direction of the near-wall flow, and $y$ is the distance from the surface into the liquid. The surface lies at distance $R(x)$ from the axis of symmetry. The velocity components along $x$ and $y$ are $u$ and $v$. The premises are:

\begin{itemize}
\item The flow is steady, laminar, incompressible and axisymmetric. The wall shear rate $s(x)=(\partial u/\partial y)_{y=0}$ is positive on the electrode, except that it may vanish on the axis.
\item The Schmidt number $Sc=\nu/D$ is large, where $\nu$ is the kinematic viscosity and $D$ the constant diffusion coefficient. The concentration then varies within a layer so thin that $u=s(x)\,y$ holds across it.
\item The layer is also thin compared with $R$ and with the electrode length, so curvature corrections and diffusion along $x$ are dropped.
\item The reactant is dilute and moves by convection and diffusion alone. Migration is excluded by an excess of supporting electrolyte.
\item The electrode begins at $x_0$, and no reactant is consumed upstream of it. On the electrode the concentration is $c=0$ (limiting current); far from the wall it is $c=c_b$.
\end{itemize}

The molar flux $j$ is counted positive towards the wall, and currents are given as magnitudes.

\subsection{The transport equation}

In the thin layer, continuity reads
\begin{equation}
\frac{\partial (Ru)}{\partial x}+R\,\frac{\partial v}{\partial y}=0 .
\end{equation}
Write $w(x)=R(x)\,s(x)$, and let a prime on $w$ or $\delta$ denote $d/dx$. With $u=sy$ and $v=0$ at the wall, integration over $y$ gives
\begin{equation}
v=-\frac{w'}{2R}\,y^2 .
\end{equation}
A velocity component around the axis transports nothing here, because $c$ does not vary in that direction. The steady balance of convection and diffusion is therefore
\begin{equation}
s\,y\,\frac{\partial c}{\partial x}-\frac{w'}{2R}\,y^2\,\frac{\partial c}{\partial y}
=D\,\frac{\partial^2 c}{\partial y^2}.
\end{equation}

\subsection{Reduction to one variable}

Try a profile that keeps its shape while its thickness $\delta(x)$ changes:
\begin{equation}
c=c_b\,\theta(\eta),\qquad \eta=\frac{y}{\delta(x)} .
\end{equation}
The chain rule gives
\begin{equation}
\frac{\partial c}{\partial x}=-c_b\,\frac{\eta\,\delta'}{\delta}\,\frac{d\theta}{d\eta},\qquad
\frac{\partial c}{\partial y}=\frac{c_b}{\delta}\,\frac{d\theta}{d\eta},\qquad
\frac{\partial^2 c}{\partial y^2}=\frac{c_b}{\delta^2}\,\frac{d^2\theta}{d\eta^2}.
\end{equation}
Insert these into the transport equation, put $y=\eta\delta$, and multiply by $\delta^2/(Dc_b)$:
\begin{equation}
\frac{d^2\theta}{d\eta^2}
+\frac{1}{D}\left[s\,\delta^2\delta'+\frac{w'\delta^3}{2R}\right]\eta^2\,\frac{d\theta}{d\eta}=0 .
\end{equation}
The bracket depends on $x$, while everything else depends on $\eta$. The trial form thus works if the bracket divided by $D$ is a constant. We choose the value 3, which fixes the scale of $\delta$:
\begin{equation}
s\,\delta^2\delta'+\frac{w'\delta^3}{2R}=3D,\qquad
\frac{d^2\theta}{d\eta^2}+3\eta^2\,\frac{d\theta}{d\eta}=0 .
\end{equation}

\subsection{The thickness}

Multiply the first of these equations by $3R\,w^{1/2}$ and use $Rs=w$:
\begin{equation}
3w^{3/2}\delta^2\delta'+\tfrac{3}{2}\,w^{1/2}w'\delta^3=9D\,R\,w^{1/2}.
\end{equation}
The left side is the derivative of $w^{3/2}\delta^3$. Integration from $x_0$ gives
\begin{equation}
w^{3/2}\delta^3=9D\,I(x)+A,\qquad
I(x)=\int_{x_0}^{x}R\,(Rs)^{1/2}\,dx' .
\end{equation}
The constant $A$ is zero in both cases that occur:
\begin{itemize}
\item If $w(x_0)>0$, the liquid arrives with $c=c_b$ at every $y>0$. This requires $\eta\to\infty$ at $x_0$, hence $\delta(x_0)=0$ and $A=0$.
\item If the electrode starts on the axis, $w(x_0)=0$. A finite $\delta$ there again requires $A=0$.
\end{itemize}
Therefore
\begin{equation}
\delta(x)=\frac{[9D\,I(x)]^{1/3}}{(Rs)^{1/2}} .
\end{equation}

\subsection{The profile and the local flux}

The equation for $\theta$ integrates once to $d\theta/d\eta=B\,e^{-\eta^3}$. The conditions $\theta(0)=0$ and $\theta(\infty)=1$ fix $B$. With $q=t^3$,
\begin{equation}
\int_0^\infty e^{-t^3}dt=\frac13\int_0^\infty q^{-2/3}e^{-q}\,dq
=\frac13\,\Gamma\!\left(\tfrac13\right)=\Gamma\!\left(\tfrac43\right),
\end{equation}
so that
\begin{equation}
\theta(\eta)=\frac{1}{\Gamma(4/3)}\int_0^{\eta}e^{-t^3}dt .
\end{equation}
The slope at the wall is $1/\Gamma(4/3)$. The flux $j=D(\partial c/\partial y)_{y=0}=Dc_b/[\Gamma(4/3)\,\delta]$ becomes
\begin{equation}
j(x)=\frac{D\,c_b\,(Rs)^{1/2}}
{\Gamma(4/3)\left[9D\displaystyle\int_{x_0}^{x}R\,(Rs)^{1/2}dx'\right]^{1/3}} .
\end{equation}
This is the Lighthill similarity solution for an axisymmetric surface.

\subsection{The total current}

Let $n$ electrons be transferred per reactant particle, and let $F$ be the Faraday constant. The current of the electrode between $x_0$ and $x$ is $i=nF\int 2\pi R\,j\,dx'$. Since $dI=R\,(Rs)^{1/2}dx'$, the integrand is a function of $I$ alone:
\begin{equation}
i=\frac{2\pi nF D c_b}{\Gamma(4/3)\,(9D)^{1/3}}\int_0^{I}\frac{dI'}{I'^{1/3}}
=\frac{3\pi nF D c_b}{\Gamma(4/3)\,(9D)^{1/3}}\;I^{2/3}.
\end{equation}
At a leading edge with $w(x_0)>0$ the local flux diverges, but its integral is finite.

Conservation of reactant gives a second route. What the electrode has consumed up to $x$ is missing from the liquid that flows past $x$:
\begin{equation}
\frac{i}{nF}=2\pi R\int_0^\infty s\,y\,(c_b-c)\,dy
=2\pi w\,\delta^2c_b\int_0^\infty\eta\,(1-\theta)\,d\eta .
\end{equation}
Integration by parts turns the last integral into
\begin{equation}
\frac12\int_0^\infty\eta^2\,\frac{d\theta}{d\eta}\,d\eta=\frac{1}{6\,\Gamma(4/3)} .
\end{equation}
With $w\delta^2=(9D\,I)^{2/3}$ this reproduces the current found above.

\subsection{Disc and ring}

Now let the surface be a plane rotating about its normal with angular velocity $\omega$. Then $x=r$ and $R=r$. The von K\'arm\'an similarity solution for an infinite rotating plane has the radial velocity $u=r\omega\,U(\zeta)$ with $\zeta=y(\omega/\nu)^{1/2}$. Hence
\begin{equation}
s=a\,r,\qquad a=U'(0)\,\omega^{3/2}\nu^{-1/2},
\end{equation}
where $U'(0)=(dU/d\zeta)_{\zeta=0}$ is a positive pure number. The shear integral follows from $(Rs)^{1/2}=a^{1/2}r$.

\textbf{Disc of radius $r_1$.} Here $x_0=0$ and $I(r)=a^{1/2}r^3/3$. The thickness is the same at every radius,
\begin{equation}
\delta_{\mathrm{disc}}=\left(\frac{3D}{a}\right)^{1/3},
\end{equation}
and the current is
\begin{equation}
i_{l,\mathrm{disc}}(r_1)=\frac{nF\,\pi r_1^2\,D\,c_b}{\Gamma(4/3)}\left(\frac{a}{3D}\right)^{1/3}.
\end{equation}
Measured against the viscous length $(\nu/\omega)^{1/2}$, the thickness is $[3/U'(0)]^{1/3}Sc^{-1/3}$. It tends to zero as $Sc\to\infty$, in accord with the premise $u=sy$.

\textbf{Ring from $r_2$ to $r_3$.} The surface inside $r_2$ consumes no reactant, so $x_0=r_2$ and
\begin{equation}
I(r)=\frac{a^{1/2}}{3}\,(r^3-r_2^3),\qquad
\delta_{\mathrm{ring}}(r)=\delta_{\mathrm{disc}}\left(1-\frac{r_2^3}{r^3}\right)^{1/3}.
\end{equation}
The layer on the ring is thinner than on a disc at the same $a$ and $D$, because fresh liquid reaches the inner edge.

Disc and ring share the factor in front of $I^{2/3}$ when $n$, $D$, $c_b$ and $a$ are equal. Dividing the two currents gives
\begin{equation}
i_{l,\mathrm{ring}}=i_{l,\mathrm{disc}}(r_1)\left[\frac{r_3^3-r_2^3}{r_1^3}\right]^{2/3}.
\end{equation}
The ratio contains the three radii and nothing else. Both currents vary as $a^{1/3}$, hence as $\omega^{1/2}$ at fixed $\nu$.

\subsection{Numerical illustration: copper deposition on a platinum ring}

A rotating Pt ring has $r_2=3.25$ mm and $r_3=3.75$ mm. It reduces Cu$^{2+}$ to copper in a model plating electrolyte, so $n=2$. The deposit is taken as thin enough to leave the surface plane. The assumed parameters are $D=600$ $\mu$m$^2$/s, $c_b=1$ mol/m$^3$, $a=1000$ mm$^{-1}$\,s$^{-1}$, and a coplanar disc of radius $r_1=2.5$ mm for comparison. Each electrode is operated while the other consumes nothing.

\begin{enumerate}
\item The layer thickness on the disc is $\delta_{\mathrm{disc}}=12.2$ $\mu$m.
\item The disc current is $i_{l,\mathrm{disc}}=0.209$ mA.
\item The geometric factor is $[(r_3^3-r_2^3)/r_1^3]^{2/3}=1.12$.
\item The ring current is
\begin{equation}
i_{l,\mathrm{ring}}=0.233\ \mathrm{mA}.
\end{equation}
\end{enumerate}

On the ring the layer is thickest at the outer edge, where $\delta_{\mathrm{ring}}(r_3)=8.56$ $\mu$m. The ring has 0.560 times the area of the disc and yet carries the larger current. Its mean current density is 1.99 times that of the disc.